\section*{Cubic SiC X valleys project onto hexagonal M points, part 2}

A thin lamella of cubic SiC lies inside a hexagonal SiC crystal, with close-packed planes parallel and planar lattices coinciding. Must an electron going from a cubic X valley to a hexagonal M valley obtain wavevector from a phonon or defect? A flat interface preserves only the planar translations, so only planar parts of wavevectors are compared, modulo the planar reciprocal lattice.

Cubic SiC has a face-centred cubic (fcc) lattice with constant $a$ and cubic unit vectors $\mathbf e_i$, $i=x,y,z$. Its close-packed planes, one Si--C bilayer each, have unit normal $\mathbf n=(1,1,1)/\sqrt3$, spacing $d=a/\sqrt3$ and planar constant $a_h=a/\sqrt2$. The planar translations $\mathbf R$ have basis $\mathbf R_1=\frac a2(1,-1,0)$, $\mathbf R_2=\frac a2(0,1,-1)$, and the planar reciprocal basis obeys $\mathbf b_i\cdot\mathbf R_j=2\pi\delta_{ij}$. Wavevectors $\mathbf k$ include the factor $2\pi$, and $P\mathbf k=\mathbf k-\mathbf n(\mathbf n\cdot\mathbf k)$ is the planar part. The X points are $\mathbf X_i=\frac{2\pi}{a}\mathbf e_i$. The points $\bar{\mathrm M}$ are the edge midpoints of the planar Brillouin zone. The table writes Gamma for the zone centre.

\paragraph{Theorem.} Under the definitions above, the map $\mathbf X_i\mapsto P\mathbf X_i$ takes the three inequivalent X points of the fcc lattice one-to-one onto the three inequivalent $\bar{\mathrm M}$ points of its close-packed plane.

With $\boldsymbol\kappa_i\equiv P\mathbf X_i$,
\[
\boldsymbol\kappa_x=\tfrac12\mathbf b_1=\frac{2\pi}{3a}(2,-1,-1),\quad
\boldsymbol\kappa_y=-\tfrac12\mathbf b_1+\tfrac12\mathbf b_2,\quad
\boldsymbol\kappa_z=-\tfrac12\mathbf b_2 .
\]
The coefficients of $\mathbf b_1,\mathbf b_2$ are the planar coefficients in the table. Also $|\boldsymbol\kappa_i|=\frac{2\pi}{a}\sqrt{2/3}$ and $\mathbf n\cdot\mathbf X_i=\frac{2\pi}{\sqrt3a}=\frac{2\pi}{3d}$, the reciprocal period of a hexagonal cell three bilayers high.

In a hexagonal crystal, the line of wavevectors over $\bar{\mathrm M}$ runs through M, with zero normal component, and L, at the zone boundary along $\mathbf n$. In the three-bilayer cell X folds to M. The cubic L point $(\pi/a)(-1,1,1)$ lies over the same $\bar{\mathrm M}$ as $\mathbf X_x$ and folds to the hexagonal L.

\subsection{Projection of an X valley}

The energetic assumption now enters: the cubic conduction band has its minima at X, with ellipsoidal energy surfaces. Let $m_l$ and $m_t$ be the longitudinal and transverse masses in units of the electron mass $m_0$. Near $\mathbf X_x$, with $\mathbf q=\mathbf k-\mathbf X_x$,
\begin{equation}
E=E_X+\frac{\hbar^2}{2m_0}S,\qquad
S=\frac{q_x^2}{m_l}+\frac{q_y^2+q_z^2}{m_t}.
\end{equation}
The projected band edge is the lowest energy available at a fixed planar wavevector.

\paragraph{Lemma 4.} In this ellipsoidal model the projected edge has a minimum at $\bar{\mathrm M}$. Its mass is $m_u=(2m_l+m_t)/3$ along the line from the zone centre to $\bar{\mathrm M}$, and $m_t$ across it.

\paragraph{Proof.} Choose orthonormal planar vectors $\mathbf u=(2,-1,-1)/\sqrt6$, parallel to $\boldsymbol\kappa_x$, and $\mathbf v=(0,1,-1)/\sqrt2$. Write $\mathbf q=\alpha\mathbf u+\beta\mathbf v+\zeta\mathbf n$. The components are
\begin{align}
q_x&=\frac{\sqrt2\alpha+\zeta}{\sqrt3},\\
q_{y,z}&=\frac{\sqrt2\zeta-\alpha}{\sqrt6}\pm\frac{\beta}{\sqrt2}.
\end{align}
The cross terms in $\beta$ cancel in $q_y^2+q_z^2$, leaving
\begin{equation}
S=\frac{(\sqrt2\alpha+\zeta)^2}{3m_l}
+\frac{(\sqrt2\zeta-\alpha)^2}{3m_t}+\frac{\beta^2}{m_t}.
\label{sform}
\end{equation}
Setting $\partial S/\partial\zeta=0$ and multiplying by $3m_lm_t/2$ gives
\begin{equation}
m_t(\sqrt2\alpha+\zeta)+m_l(2\zeta-\sqrt2\alpha)=0.
\end{equation}
With $D=2m_l+m_t$, the solution is $\zeta_0=\sqrt2\alpha(m_l-m_t)/D$. The coefficient of $\zeta^2$ in $S$ is positive, so this is a minimum. The two combinations needed in Eq.~\eqref{sform} become
\begin{equation}
\sqrt2\alpha+\zeta_0=\frac{3\sqrt2m_l\alpha}{D},\qquad
\sqrt2\zeta_0-\alpha=-\frac{3m_t\alpha}{D}.
\end{equation}
Therefore
\begin{equation}
S_{\min}=\frac{6m_l+3m_t}{D^2}\alpha^2+\frac{\beta^2}{m_t}
=\frac{3\alpha^2}{2m_l+m_t}+\frac{\beta^2}{m_t}.
\label{edge}
\end{equation}
Both coefficients are positive, so the minimum is at $\alpha=\beta=0$, where the planar wavevector is $\boldsymbol\kappa_x$. $\square$

If $m_l=m_t$, both projected masses reduce to that common value, as they must for a spherical valley. If $m_l>m_t$, then $\zeta_0$ has the sign of $\alpha$: when the planar wavevector moves from $\bar{\mathrm M}$ along $\mathbf u$, the lowest state also shifts along the normal. A move along $\mathbf v$ alone has $\alpha=0$ and gives no such shift.

\subsection{Why a perfect stacking fault keeps the label}

A stacking fault changes the lateral offset between neighbouring bilayers. If it extends without interruption across the plane, every bilayer still has the translations $\mathbf R_1$ and $\mathbf R_2$.

\paragraph{Lemma 5.} A Hamiltonian with these planar translations does not couple planar wavevectors that are inequivalent modulo the planar reciprocal lattice.

\paragraph{Proof.} Let $T_{\mathbf R}\psi(\mathbf r)=\psi(\mathbf r+\mathbf R)$. A state with planar wavevector $\boldsymbol\kappa$ obeys $T_{\mathbf R}|\boldsymbol\kappa\rangle=e^{i\boldsymbol\kappa\cdot\mathbf R}|\boldsymbol\kappa\rangle$. Since $T_{\mathbf R}$ is unitary and commutes with $H$,
\begin{equation}
\langle\boldsymbol\kappa'|H|\boldsymbol\kappa\rangle
=e^{i(\boldsymbol\kappa-\boldsymbol\kappa')\cdot\mathbf R}
\langle\boldsymbol\kappa'|H|\boldsymbol\kappa\rangle .
\end{equation}
If the wavevectors are inequivalent, some planar $\mathbf R$ makes the exponential different from 1, and the matrix element must vanish. $\square$

An X state and a hexagonal state on the M--L line can carry the same planar label, so planar translation symmetry permits their coupling. It does not make the coupling large. The energy offset, the orbital character and other symmetries still matter.

A one-orbital hopping model on the fcc sites illustrates the lemmas without claiming to reproduce SiC's bands. The matrix elements are $1$ between nearest neighbours and $-0.2$ at distance $a$, in hopping units. A further element $-0.1$ acts at distance $2d$, which does not occur in the perfect stack. The fault used here creates it in two pairs of next-nearest layers, by placing the layers of each pair directly above each other. On a grid of 12 points along each reciprocal direction, the bulk minima are the three X points. For slabs of 12 layers, scanned on the corresponding planar grid, the minima are the three $\bar{\mathrm M}$ points both without and with a fault. The lowest energies are $-5.1070$ and $-5.1667$ hopping units.

The first energy can be traced by hand. At X, four of the six nearest neighbours within a layer have phase factor $-1$ and two have $+1$, giving $-2$. Towards the next layer, the nearest neighbours contribute $-1$ and the three sites at distance $a$ contribute $-0.6$, a coupling of magnitude $1.6$. An open chain of 12 layers then has lowest energy
\begin{equation}
-2-2(1.6)\cos\frac{\pi}{13}=-5.107 .
\end{equation}
Reversing one stacking step complex-conjugates the coupling between two layers. In an open chain with nearest-layer coupling, such phases can be absorbed into the layer amplitudes. The lower energy of the faulted slab is therefore due to the additional coupling at distance $2d$.

Conservation was tested in real space with eight layers of $6\times6$ sites, periodic in the plane, and a fault between the fourth and fifth layers. An $\bar{\mathrm M}$ wave started in the first layer. After three time units ($\hbar$ divided by the hopping unit), a fraction $0.94$ of its weight was beyond the fault, and the weight outside the $\bar{\mathrm M}$ label was below $10^{-10}$. Removing one site from the fifth layer raised that outside weight to $0.046$. These are properties of the model at one chosen time, not transmission coefficients of SiC. The same stack without a fault gives $0.95$ beyond that plane, so this model fault is a very weak scatterer. The vacancy figure belongs to the periodic cell: it falls as the inverse number of sites per layer, to $0.012$ for $12\times12$ sites, and in the $6\times6$ cell only $0.003$ of the $0.046$ reaches the other two $\bar{\mathrm M}$ points.

\subsection{A cubic lamella in a power device}

As model inputs, chosen to resemble cubic SiC and not meant as precise measured values, take $a=0.436$ nm, $m_l=0.70$ and $m_t=0.25$. The distance from the zone centre to X is $2\pi/a=14.41\ \mathrm{nm^{-1}}$. Its planar and normal parts are
\begin{align}
|\boldsymbol\kappa_i|&=14.41\sqrt{2/3}=11.77\ \mathrm{nm^{-1}},\\
\mathbf n\cdot\mathbf X_i&=14.41/\sqrt3=8.32\ \mathrm{nm^{-1}}.
\end{align}
The planar constant is $a_h=0.436/\sqrt2=0.3083$ nm, and $2\pi/(\sqrt3a_h)$ gives the same $11.77\ \mathrm{nm^{-1}}$. The projected masses are $m_u=(1.40+0.25)/3=0.55$ and $m_t=0.25$.

\paragraph{Lattice mismatch.} If the two planar constants differed by 0.2\%, their $\bar{\mathrm M}$ points would differ by $0.002\times11.77=0.024\ \mathrm{nm^{-1}}$. By Eq.~\eqref{edge} this shift costs about $0.04$ meV along $\mathbf u$, compared with a thermal energy of 43 meV at 500 K. A coherently strained lamella shares the planar lattice of its host, and this mismatch of labels is then absent.

\paragraph{Temperature and filling.} For nondegenerate electrons, integrating the Boltzmann factor over $\zeta$ leaves a Gaussian governed by $S_{\min}$. Its root-mean-square width along $\mathbf u$ is
\begin{equation}
q_T=\frac{\sqrt{m_um_0k_BT}}{\hbar}=0.56\ \mathrm{nm^{-1}}
\end{equation}
at 500 K, or 4.7\% of $|\bar{\mathrm M}|$. For a density $N=10^{19}\ \mathrm{cm^{-3}}$ at zero temperature, three valleys with two spin states give
\begin{equation}
N=\frac1{\pi^2}\left(\frac{2m_dm_0E_F}{\hbar^2}\right)^{3/2},\qquad
m_d=(m_lm_t^2)^{1/3}.
\end{equation}
The resulting $E_F$ is 23 meV above the valley bottom. The occupied region extends by $\sqrt{2m_um_0E_F}/\hbar=0.58\ \mathrm{nm^{-1}}$ along $\mathbf u$, or 4.9\%. At 500 K the thermal energy exceeds this $E_F$, so the zero-temperature extent is a size estimate, not the actual distribution. At this density and 500 K the gas is mildly degenerate, and Fermi--Dirac statistics raise the root-mean-square width to $0.57\ \mathrm{nm^{-1}}$. The formula for $E_F$ uses the bulk density of states and does not apply to a thin confining lamella, where motion along $\mathbf n$ is quantised with mass $3m_lm_t/(2m_l+m_t)=0.32$. For an assumed well depth of 0.9 eV and equal masses in well and barrier, the lowest two subbands are about 0.3 eV apart at a thickness of 2.5 nm and 0.03 eV apart at 10 nm; their planar mass along $\mathbf u$ remains $m_u$. The theorem locates the valley centre; electrons occupy a region around it.

\paragraph{Finite faults and a displaced minimum.} A fault 100 nm wide blurs the planar wavevector by roughly $2\pi/100=0.063\ \mathrm{nm^{-1}}$, or 0.5\%. This is the first zero of the spectrum of a sharp-edged strip; about 10\% of the weight lies beyond it in slowly falling tails. If the minima were displaced from X towards the zone centre by an assumed 2\%, each projection would move by $0.02\times11.77=0.24\ \mathrm{nm^{-1}}$. Minima near $\mathbf X_i$ and $-\mathbf X_i$ would then appear on opposite sides of $\bar{\mathrm M}$.

\paragraph{Off-cut surface.} The projection must use the basal plane even when the wafer surface is tilted by $\theta=4^\circ$. Let $\mathbf n'$ be the surface normal. In an orthonormal basis whose first vector is $\mathbf n$ and whose second lies along the tilt, $\mathbf n'=(\cos\theta,\sin\theta)$. The difference between the two projections is governed by
\begin{equation}
\mathbf n\mathbf n^{\mathsf T}-\mathbf n'\mathbf n'^{\mathsf T}
=\sin\theta
\begin{pmatrix}\sin\theta&-\cos\theta\\-\cos\theta&-\sin\theta\end{pmatrix}.
\end{equation}
The last matrix preserves length. The error is therefore largest when $\mathbf X_i$ lies in the plane of the two normals, and is then $14.41\sin4^\circ=1.01\ \mathrm{nm^{-1}}$, or 8.5\% of $|\bar{\mathrm M}|$. This is the length of a three-dimensional difference, and most of it lies along $\mathbf n$. Its part in the basal plane is $\sin\theta\,(8.32\cos\theta\pm11.77\sin\theta)=0.64$ or $0.52\ \mathrm{nm^{-1}}$, depending on the sense of the tilt, or at most 5.4\% of $|\bar{\mathrm M}|$. The bound requires a tilt along the line to $\bar{\mathrm M}$; for a tilt along the line to $\bar{\mathrm K}$, the usual $\langle11\bar20\rangle$ off-cut, the largest of the three differences is $0.92\ \mathrm{nm^{-1}}$. This is an error of description, which choosing the correct plane removes.

\paragraph{Electric field.} A uniform field of 2 MV/cm normal to that surface has a basal component $2\sin4^\circ=0.14$ MV/cm. In 10 fs without scattering, the planar wavevector shifts by a vector of length $eF_\parallel t/\hbar=0.21\ \mathrm{nm^{-1}}$, or 1.8\% of $|\bar{\mathrm M}|$. The basal component breaks the translation symmetry used in Lemma 5, while the component along $\mathbf n$ does not. In the same 10 fs the normal component would shift the wavevector by $3.0\ \mathrm{nm^{-1}}$, about 1 eV in the ellipsoidal model. That is outside the range of the parabolic valley and far above optical-phonon energies, so the planar shift is a scale estimate and does not describe an actual flight.

\paragraph{The real case.} The 4H polytype used in power devices has a planar constant near 0.31 nm, close to the value above, and band-structure calculations place its conduction minimum at M. If the two planar lattices coincide, as in a coherent and aligned lamella, the theorem matches the planar labels of the cubic and 4H valleys; it does not predict the 4H minimum. A density of $10^{19}\ \mathrm{cm^{-3}}$ suits a heavily doped region and is far above that of a voltage-blocking layer. A field of 2 MV/cm is high, of the order reached near breakdown. Real faults have a finite extent, and real crystals contain impurities and phonons, so the perfect translation symmetry fails. For the 100 nm width, the finite extent blurs the planar label by about 0.5\% of $|\bar{\mathrm M}|$. Phonons and point defects can transfer much larger wavevectors, and their rates are not estimated here. Band offsets and polarization fields are also left out, although both affect whether a lamella confines or transmits electrons. The numerical output below lists the values used in this example.

\section*{Table of computed values}
\begin{verbatim}
Cubic constant a (rough input): 0.436 nm
Planar constant a_h: 0.3083 nm
Bilayer spacing d: 0.2517 nm
Length Gamma-X: 14.411 1/nm
X_x projected, cubic axes: [ 9.607 -4.804 -4.804] 1/nm
X_x planar coefficients: [0.5 0. ]
X_y projected, cubic axes: [-4.804  9.607 -4.804] 1/nm
X_y planar coefficients: [-0.5  0.5]
X_z projected, cubic axes: [-4.804 -4.804  9.607] 1/nm
X_z planar coefficients: [ 0.  -0.5]
Length of projected X: 11.767 1/nm
Length of M from planar zone: 11.767 1/nm
Normal component of X: 8.320 1/nm
Normal component of L above same M: 4.160 1/nm
Three-layer reciprocal period: 8.320 1/nm
Model bulk minima, all at X: 3
Perfect 12-layer slab minimum: -5.1070 hopping units
Faulted 12-layer slab minimum: -5.1667 hopping units
Slab minima at M, perfect and faulted: 3, 3
M-wave weight beyond fault: 0.9405
Weight leaving M, perfect fault: below 1e-10 is True
Weight leaving M, fault with vacancy: 0.0460
Longitudinal, transverse mass (rough): 0.70, 0.25 m_e
Projected mass along Gamma-M: 0.550 m_e
Projected mass across Gamma-M: 0.250 m_e
Thermal energy at 500 K: 43.09 meV
Fermi energy at 1e+19 cm^-3, 0 K: 23.09 meV
Kinetic energy of mismatch shift: 0.0384 meV
Basal field from 2 MV/cm: 0.140 MV/cm
Neglected effects: wavevector and percentage of M length
Mismatch 0.2%: 0.0235 1/nm, 0.20%
Thermal rms at 500 K: 0.5577 1/nm, 4.74%
Fermi extent at 1e+19 cm^-3: 0.5774 1/nm, 4.91%
Fault width 100 nm: 0.0628 1/nm, 0.53%
Minimum displaced 2% of Gamma-X: 0.2353 1/nm, 2.00%
Wrong plane, tilt 4 degrees: 1.0053 1/nm, 8.54%
Field drift in 10 fs: 0.2120 1/nm, 1.80%
\end{verbatim}
